# Why piezoresponse contrast fades for domains narrower than the tip field: a program that tests the result

```python
"""Piezoresponse contrast of 180-degree stripe domains under a tip.

Result under test, for sharp walls, a point contact and gamma = 1:
for stripes of equal width w much narrower than the tip
charge height d, the contrast (half the difference of surface uplift between
the centres of up and down domains) tends to
    C = (8 G / pi^2) (d33 + nu d31) V w / d,   G = Catalan's constant,
while wide domains give (3/4 d33 + 1/4 d15 + (1/4 + nu) d31) V.
Symbols: d33, d31, d15 piezoelectric coefficients (pm/V); nu Poisson ratio;
V potential at the film surface under the tip, not the voltage applied to it;
q pattern wavevector; k field wavevector; p = |q - k|;
gamma = sqrt(eps33/eps11); lengths in nm; responses in pm per volt.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0

D33, D31, D15, NU = 80.0, -30.0, 120.0, 0.3
HEIGHT, VOLT, FLOOR = 20.0, 0.1, 0.5
CONTACT, WALL, FILM = 3.0, 0.5, 200.0
YOUNG, EPS_R, COERCIVE, TEMP = 100e9, 500.0, 0.1, 300.0
CATALAN = float(sp.Catalan)


def unit_gauss(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


NODE, WEIGHT = unit_gauss(80)


def transfer(q, d=HEIGHT, gamma=1.0, contact=0.0):
    """Uplift per volt for a pattern cos(qx), elliptic coordinates in k."""
    reach = 80.0 / (q * d)
    mu_max = np.arccosh(1 + reach)
    t_max = np.arccos(max(-1.0, 1 - reach))
    mu, t = mu_max * NODE[:, None], t_max * NODE[None, :]
    k = q * (np.sinh(mu / 2)**2 + np.sin(t / 2)**2)
    p = q * np.cosh(mu) - k
    s = p + k / gamma
    normal = D33 * (1 / s + p / s**2)
    normal = normal + D31 * ((1 + 2 * NU) / s - p / s**2)
    shear = D15 * (p**2 + k**2 - q**2) / (2 * s**2)
    f = 2 * p * (k * normal / gamma + shear) * np.exp(-k * d)
    f = f * np.sinc(p * contact / np.pi)
    return d / (2 * np.pi) * mu_max * t_max * (WEIGHT @ f @ WEIGHT)


def contrast(w, d=HEIGHT, gamma=1.0, contact=0.0, wall=0.0):
    """Harmonic sum for equal stripes; wall is the tanh half-width."""
    total, count = 0.0, 60
    for j in range(count):
        n = 2 * j + 1
        q = n * np.pi / w
        x = np.pi * q * wall / 2
        smooth = x / np.sinh(x) if x > 0 else 1.0
        end = 0.5 if j == count - 1 else 1.0
        total += end * (-1)**j / n * smooth * transfer(q, d, gamma, contact)
    return 4 / np.pi * total


UNIFORM = 0.75 * D33 + 0.25 * D15 + (0.25 + NU) * D31


def centre_signal(a, b, d=HEIGHT):
    """Harmonic sum over the centre of an up domain (a up, b down)."""
    period = a + b
    total = (a - b) / period * UNIFORM
    for n in range(1, 501):
        amp = 4 / np.pi * np.sin(n * np.pi * a / period) / n
        total += amp * transfer(2 * np.pi * n / period, d)
    return total


def radial_tails(r, c, d):
    """Integrals from r to infinity of E_z and E_rho along a ray, V = 1."""
    s = np.sqrt(1 - c**2)
    dist = np.sqrt(r**2 + 2 * r * d * c + d**2)
    axial = (2 * r * d * c + d**2) / (dist * (dist + r))
    lateral = s * d * (dist + r) / (dist * (dist + r + d * c))
    return axial, lateral


def ray_weights(c):
    """Point-force stress times 2 pi r^2, contracted with the coefficients."""
    s2 = 1 - c**2
    axial = 3 * c**3 * D33 + (3 * s2 * c - (1 - 2 * NU) * c) * D31
    return axial, 3 * c**2 * np.sqrt(s2) * D15


def direct_signal(a, b, d=HEIGHT, cells=400):
    """Real-space integral with explicit walls, tip over an up centre."""
    u, wu = unit_gauss(80)
    v, wv = unit_gauss(36)
    t = (u**2)[:, None, None]
    c = np.sqrt(1 - t**2) * np.sin(np.pi / 2 * v)[None, :, None]
    start = np.arange(cells) * (a + b) + a / 2
    first = radial_tails(0.0, c, d)
    fall = radial_tails(start / t, c, d)
    rise = radial_tails((start + b) / t, c, d)
    last = radial_tails(cells * (a + b) / t, c, d)
    mean = (a - b) / (a + b)
    g = 0.0
    for i, weight in enumerate(ray_weights(c)):
        walls = 2 * np.sum(rise[i] - fall[i], axis=2, keepdims=True)
        g = g + weight * (first[i] + walls - (1 - mean) * last[i])
    return 2 / np.pi * ((wu * 2 * u) @ g[:, :, 0] @ (wv * np.pi / 2))


def test_elastic_weights():
    """Solve the strained half-space directly; X stands for exp(-z)."""
    z, X = sp.symbols("z X")
    unknown = sp.symbols("a0:6")
    e33, e31, e15 = sp.symbols("e33 e31 e15")
    nu, q, kappa = sp.Rational(3, 10), 2, 1
    lam = 2 * nu / (1 - 2 * nu)

    def dz(f):
        return sp.diff(f, z) - X * sp.diff(f, X)

    a = unknown
    ux = a[0] * X + (a[1] + a[2] * z) * X**2
    uz = a[3] * X + (a[4] + a[5] * z) * X**2
    exx, eyy, ezz = q * ux - e31 * X, -e31 * X, dz(uz) - e33 * X
    trace = exx + eyy + ezz
    sxx, szz = lam * trace + 2 * exx, lam * trace + 2 * ezz
    sxz = dz(ux) - q * uz - e15 * X
    eqs = []
    for balance in (-q * sxx + dz(sxz), q * sxz + dz(szz)):
        eqs += sp.Poly(sp.expand(balance), z, X).coeffs()
    eqs += [szz.subs({z: 0, X: 1}), sxz.subs({z: 0, X: 1})]
    sols = sp.solve(eqs, unknown, dict=True)
    assert len(sols) == 1
    uplift = -uz.subs({z: 0, X: 1}).subs(sols[0])
    s = sp.Integer(q + kappa)
    expected = (e33 * (kappa + 2 * q) / s**2 + e15 * q / s**2
                + e31 * ((1 + 2 * nu) / s - q / s**2))
    assert sp.simplify(uplift - expected) == 0


test_elastic_weights()

# Wide-domain limit of the transfer function.
assert abs(transfer(1e-5 / HEIGHT) / UNIFORM - 1) < 1e-3

# Fourier result against real space, equal and unequal stripes.
worst = 0.0
for ratio in (0.25, 1.0, 4.0):
    width = ratio * HEIGHT
    gap = abs(contrast(width) - direct_signal(width, width)) / UNIFORM
    worst = max(worst, gap)
up_w, down_w = 6.0, 4.0
up_sig = centre_signal(up_w, down_w)
down_sig = -centre_signal(down_w, up_w)
for series, real in ((up_sig, direct_signal(up_w, down_w)),
                     (down_sig, -direct_signal(down_w, up_w))):
    worst = max(worst, abs(series - real) / UNIFORM)
assert worst < 5e-4, worst


def narrow_law(w):
    return 8 * CATALAN / np.pi**2 * (D33 + NU * D31) * w / HEIGHT


tiny = 0.004 * HEIGHT
tiny_ratio = contrast(tiny) / narrow_law(tiny)
assert abs(tiny_ratio - 1) < 0.01


def field_only(w):
    return 4 / np.pi * np.arctan(np.exp(-np.pi * HEIGHT / w))


# Field-only kernel: explicit stripes under a Lorentzian line kernel.
for width in (HEIGHT, 2 * HEIGHT):
    j = np.arange(1, 20001)
    edge = (j - 0.5) * width
    parts = (-1.0)**j * 2 / np.pi * np.arctan(HEIGHT / edge)
    tail = 2 / np.pi * np.arctan(HEIGHT / (20000 * width))
    explicit = 1 + 2 * parts.sum() - tail
    assert abs(explicit - field_only(width)) < 1e-6

# Fourier factor of the flat-punch pressure.
for x in (0.7, 3.0, 5.0):
    punch = quad(lambda b: j0(x * np.sin(b)) * np.sin(b), 0, np.pi / 2)[0]
    assert abs(punch - np.sin(x) / x) < 1e-8

# Contact averaging: near-null at w = R and reversal at w = 0.7 R.
at_null = contrast(CONTACT, contact=CONTACT)
reverse_w = 0.7 * CONTACT
reversed_c = contrast(reverse_w, contact=CONTACT)
assert abs(at_null) < 0.1 * contrast(CONTACT)
assert reversed_c < 0

half_w = brentq(lambda w: contrast(w) - UNIFORM / 2, 5, 400, xtol=1e-4)
floor_point = brentq(lambda w: VOLT * contrast(w) - FLOOR,
                     0.2, 40, xtol=1e-4)
floor_contact = brentq(lambda w: VOLT * contrast(w, contact=CONTACT) - FLOOR,
                       CONTACT, 40, xtol=1e-4)

print(f"d33, d31, d15 (rough): {D33:.0f}, {D31:.0f}, {D15:.0f} pm/V")
print(f"Poisson ratio: {NU}")
print(f"tip charge height d: {HEIGHT:.0f} nm; surface potential: {VOLT} V")
print(f"rough noise floor: {FLOOR} pm")
print(f"Catalan constant: {CATALAN:.5f}")
print(f"prefactor 8G/pi^2: {8 * CATALAN / np.pi**2:.4f}")
print(f"uniform response: {UNIFORM:.2f} pm/V = {UNIFORM * VOLT:.3f} pm")
print("width nm | contrast pm | share of uniform | narrow law pm"
      " | field-only share")
for width in (400.0, 200.0, 100.0, 50.0, 20.0, 10.0, 5.0, 2.0, 1.0):
    c = contrast(width)
    print(f"{width:6.0f} | {c * VOLT:.4f} | {c / UNIFORM:.4f} | "
          f"{narrow_law(width) * VOLT:.4f} | {field_only(width):.2e}")
print(f"contrast / narrow law at w = {tiny:.2f} nm: {tiny_ratio:.4f}")
print(f"largest Fourier/real-space gap, share of uniform: {worst:.1e}")
print(f"width at half of uniform response: {half_w:.1f} nm")
print(f"width at noise floor, point contact: {floor_point:.2f} nm")
print(f"width at noise floor, finite contact: {floor_contact:.2f} nm")

print(f"unequal stripes, up/down widths: {up_w:.0f}/{down_w:.0f} nm")
print(f"  signal over up centre: {up_sig * VOLT:.3f} pm")
print(f"  signal over down centre: {down_sig * VOLT:.3f} pm")
offset = (up_w - down_w) / (up_w + down_w) * UNIFORM * VOLT
print(f"  position-averaged signal: {offset:.3f} pm")

W0 = 5.0
base = contrast(W0)
print(f"neglected effects, domains of width {W0:.0f} nm:")
with_contact = contrast(W0, contact=CONTACT)
print(f"  contact radius {CONTACT:.0f} nm: contrast "
      f"{with_contact * VOLT:.4f} pm, factor {with_contact / base:.3f}")
print(f"  same contact, w = {CONTACT:.1f} nm: {at_null * VOLT:.4f} pm")
print(f"  same contact, w = {reverse_w:.1f} nm: {reversed_c * VOLT:.4f} pm")
with_wall = contrast(W0, wall=WALL)
print(f"  wall half-width {WALL} nm: factor {with_wall / base:.3f}")
for gamma in (0.8, 1.25):
    narrow = contrast(W0, gamma=gamma) / base
    wide = transfer(1e-5 / HEIGHT, gamma=gamma) / UNIFORM
    print(f"  gamma = {gamma}: factor {narrow:.3f}"
          f" (uniform domain {wide:.3f})")
tails = radial_tails(FILM / NODE, NODE, HEIGHT)
deep = sum(WEIGHT @ (g * f) for g, f in zip(ray_weights(NODE), tails))
print(f"  uniform response from below {FILM:.0f} nm: "
      f"{100 * deep / UNIFORM:.1f} %")
coupling = (D33 * 1e-12)**2 * YOUNG / (EPS_R * constants.epsilon_0)
print(f"  Young modulus {YOUNG / 1e9:.0f} GPa, permittivity {EPS_R:.0f}:"
      f" feedback d33^2 Y/eps = {coupling:.3f}")
field = VOLT / (HEIGHT * 1e-7) / 1e6
print(f"  peak field V/d: {field:.3f} MV/cm; rough coercive field: "
      f"{COERCIVE} MV/cm; ratio {field / COERCIVE:.2f}")
stiffness = 2 * YOUNG / (1 - NU**2) * CONTACT * 1e-9
thermal = np.sqrt(constants.k * TEMP / stiffness) * 1e12
print(f"  contact stiffness: {stiffness:.0f} N/m")
print(f"  full-band thermal motion at {TEMP:.0f} K: {thermal:.2f} pm rms")
print("success")
```

It prints:

```
d33, d31, d15 (rough): 80, -30, 120 pm/V
Poisson ratio: 0.3
tip charge height d: 20 nm; surface potential: 0.1 V
rough noise floor: 0.5 pm
Catalan constant: 0.91597
prefactor 8G/pi^2: 0.7425
uniform response: 73.50 pm/V = 7.350 pm
width nm | contrast pm | share of uniform | narrow law pm | field-only share
   400 | 6.8521 | 0.9323 | 105.4284 | 9.00e-01
   200 | 6.4041 | 0.8713 | 52.7142 | 8.03e-01
   100 | 5.6408 | 0.7675 | 26.3571 | 6.24e-01
    50 | 4.5235 | 0.6154 | 13.1786 | 3.53e-01
    20 | 2.8369 | 0.3860 | 5.2714 | 5.50e-02
    10 | 1.7849 | 0.2428 | 2.6357 | 2.38e-03
     5 | 1.0463 | 0.1424 | 1.3179 | 4.44e-06
     2 | 0.4742 | 0.0645 | 0.5271 | 2.89e-14
     1 | 0.2492 | 0.0339 | 0.2636 | 6.57e-28
contrast / narrow law at w = 0.08 nm: 0.9953
largest Fourier/real-space gap, share of uniform: 2.2e-06
width at half of uniform response: 31.7 nm
width at noise floor, point contact: 2.12 nm
width at noise floor, finite contact: 4.87 nm
unequal stripes, up/down widths: 6/4 nm
  signal over up centre: 2.358 pm
  signal over down centre: 0.316 pm
  position-averaged signal: 1.470 pm
neglected effects, domains of width 5 nm:
  contact radius 3 nm: contrast 0.5412 pm, factor 0.517
  same contact, w = 3.0 nm: -0.0204 pm
  same contact, w = 2.1 nm: -0.1193 pm
  wall half-width 0.5 nm: factor 0.979
  gamma = 0.8: factor 1.182 (uniform domain 0.934)
  gamma = 1.25: factor 0.839 (uniform domain 1.067)
  uniform response from below 200 nm: 8.3 %
  Young modulus 100 GPa, permittivity 500: feedback d33^2 Y/eps = 0.145
  peak field V/d: 0.050 MV/cm; rough coercive field: 0.1 MV/cm; ratio 0.50
  contact stiffness: 659 N/m
  full-band thermal motion at 300 K: 2.51 pm rms
success
```
